\section*{Carbon 1s Shifts in the Fluoromethanes: Are They Additive?}

\section*{Problem}

A photoelectron spectrum of a plasma-deposited fluorocarbon film can be read by counting: each fluorine bound to a carbon atom is taken to raise the carbon 1s binding energy by the same amount. Examine this rule with Hartree--Fock calculations on the free molecules $\mathrm{CH}_{4-n}\mathrm{F}_n$, $n=0,\dots,4$.

Use Gaussian units with $e>0$, and measure energies from the vacuum level. Write $\varepsilon_n$ for the carbon 1s orbital energy, $I_n=-\varepsilon_n$ for the Koopmans binding energy, and
\[
D_n=I_n-I_{n-1},\qquad D=\frac{I_4-I_0}{4}.
\]
Call the shift nearly constant if the line $I_0+nD$ misses no $I_n$ by more than $D/4$.

\begin{enumerate}
\item[(a)] Show that $I_n$ is the energy needed to remove a 1s electron with all orbitals frozen.
\item[(b)] Relate the shift to the electrostatic potential at the carbon nucleus.
\item[(c)] Compute the five orbital energies and apply the criterion.
\item[(d)] Find what constancy requires when all bond lengths and angles are fixed, and determine the effect of letting the C--F bonds relax.
\item[(e)] Does the conclusion survive relaxation of the orbitals around the core hole?
\item[(f)] Estimate the effect of fluorine on a neighbouring carbon, and discuss the counting rule for a film.
\end{enumerate}

Take tetrahedral angles and a C--H length of 1.09~\AA. Use the 6-31G* basis with five spherical d functions per shell and with the carbon functions uncontracted, which gives the core freedom to contract when it is ionized.

\section*{Solution}

\subsection*{(a) Frozen-orbital ionization}

For a determinant of orthonormal spin orbitals $p,q$,
\[
E=\sum_p h_p+\frac12\sum_{p,q}\left(J_{pq}-\delta_{\sigma_p\sigma_q}K_{pq}\right)+V_{\rm nn},
\]
where $h_p$ is the kinetic energy plus the attraction to the nuclei, $J$ and $K$ are the Coulomb and exchange integrals, $\sigma$ is the spin, and $V_{\rm nn}$ is the nuclear repulsion. Remove the electron in $c$ and leave the other orbitals unchanged. Each pair $(c,q)$ occurs twice in the double sum, which cancels the factor $1/2$. The term $q=c$ vanishes because $J_{cc}=K_{cc}$. Therefore
\[
E_{\rm frozen}(N-1)-E(N)=-h_c-\sum_q\left(J_{cq}-\delta_{\sigma_c\sigma_q}K_{cq}\right).
\]
In a closed shell each spatial orbital $j$ holds two electrons. Both contribute $J_{cj}$, and the one with the spin of $c$ contributes $K_{cj}$, so
\[
E_{\rm frozen}(N-1)-E(N)=-\Big[h_c+\sum_j(2J_{cj}-K_{cj})\Big]=-\varepsilon_c ,
\]
since the bracket is the diagonal element of the Fock operator. As a test, the energy of the frozen ion was evaluated directly for all five molecules; it agrees with $-\varepsilon_c$ to within $3\times10^{-6}$~eV.

\subsection*{(b) The shift as a change of potential}

Let $\rho=2\sum_j|\psi_j|^2$ be the electron number density, and let $\phi$ be the potential of everything except the carbon nucleus:
\[
\phi(\mathbf r)=\sum_{A\ne C}\frac{Z_Ae}{|\mathbf r-\mathbf R_A|}
-e\int\frac{\rho(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r'.
\]
Averaging $-e\phi$ over $|\psi_c|^2$ gives the attraction to the other nuclei plus $2\sum_jJ_{cj}$. Hence
\[
\varepsilon_c=T_c-6e^2\left\langle\frac1{|\mathbf r-\mathbf R_C|}\right\rangle_c-e\langle\phi\rangle_c-\sum_jK_{cj},
\]
with $T_c$ the kinetic energy. This is still an identity.

Now compare two molecules. If the 1s orbital and its exchange energy are taken as unchanged, only $\langle\phi\rangle_c$ differs. If the charge density also changes only outside the core, $\Delta\phi$ obeys Laplace's equation inside it, and the average of $\Delta\phi$ over a spherical core density equals its value at the centre. Then
\begin{equation}
\Delta I=-\Delta\varepsilon_c\simeq e\,\Delta\phi(\mathbf R_C).
\label{eq:pot}
\end{equation}
The relation fails to the extent that the core orbital, its exchange energy or the density inside the core changes.

A point-charge picture gives the sign. Move electronic charge $-qe$, with $q>0$, from the carbon valence shell to a fluorine at distance $R$. The carbon nucleus loses a potential $-qe\langle1/r\rangle_v$ and gains $-qe/R$, so
\begin{equation}
\Delta\phi=qe\left(\left\langle\frac1r\right\rangle_v-\frac1R\right).
\label{eq:point}
\end{equation}
This is positive when the valence charge was, in this average, closer to the nucleus than $R$.

\subsection*{(c) Orbital energies and the criterion}

For each fluoride the total energy was computed at three C--F lengths around 1.34~\AA, and the minimum of the parabola through them was used. In CH$_3$F the analytic force along the bond at that length is $2\times10^{-4}$ hartree/bohr. The force was not checked for the other fluorides, and for CF$_4$ the minimum of the parabola lies just outside the scanned range of 1.30 to 1.38~\AA, so that length is a slight extrapolation. A finer scan with 0.01~\AA\ spacing puts the minima of CH$_2$F$_2$, CHF$_3$ and CF$_4$ at 1.334, 1.315 and 1.302~\AA; this lowers $I_2$ by 0.01~eV and raises $I_4$ by 0.05~eV, so the last digits of the table are uncertain by that much. The results are:

\begin{center}
\begin{tabular}{lccccc}
 & C--F (\AA) & $I_n$ (eV) & $D_n$ (eV) & $I_n-I_0$ (eV) & $e\Delta\phi$ (eV)\\
CH$_4$ & -- & 305.05 & -- & 0 & 0\\
CH$_3$F & 1.361 & 307.64 & 2.59 & 2.59 & 2.63\\
CH$_2$F$_2$ & 1.336 & 310.28 & 2.64 & 5.23 & 5.34\\
CHF$_3$ & 1.315 & 312.98 & 2.70 & 7.93 & 8.14\\
CF$_4$ & 1.298 & 315.71 & 2.73 & 10.66 & 11.04
\end{tabular}
\end{center}

The orbital energy falls from $-11.2105$ to $-11.6022$ hartree. The mean step is
\[
D=\frac{10.657}{4}=2.664~\mathrm{eV}.
\]
The largest miss is at $n=2$, where the line gives $305.053+2(2.664)=310.381$~eV and the computed value is 310.283~eV. The miss is 0.10~eV, against the allowed $D/4=0.67$~eV. At this level of theory the shift is nearly constant in the stated sense. The steps are not equal: in this basis they rise from each fluorine to the next, by 0.14~eV in all, or 5\% of their mean. Differences this small depend on the bond lengths and on the basis. At the refined lengths the steps are 2.59, 2.64, 2.71 and 2.78~eV and the miss is 0.13~eV. In cc-pVTZ with uncontracted carbon, at the tabulated lengths, the steps are 2.59, 2.67, 2.71 and 2.68~eV and the miss is 0.08~eV, so the criterion holds but the steady rise does not.

Equation~\eqref{eq:pot} overestimates the shifts by a small amount. The ratio $\Delta I/(e\Delta\phi)$ falls from 0.983 in CH$_3$F to 0.965 in CF$_4$, so the change of potential at the nucleus reproduces the shift to within 4\%. The neglected terms were not computed separately and may partly cancel. The shift is not proportional to the charge on carbon. The Mulliken charge, whose size depends strongly on the basis (in CF$_4$ it is $+1.32e$ with Cartesian d functions and $+0.79e$ in cc-pVTZ), rises from $-0.67e$ to $+1.52e$, but its steps shrink from $0.67e$ to $0.46e$ while the energy steps grow.

\subsection*{(d) Rigid bonds and relaxed bonds}

Fix every C--H length at 1.09~\AA\ and every C--F length at 1.34~\AA. Write the binding energy for a set $S$ of fluorinated sites as
\[
I(S)=I_0+\sum_{T\subseteq S,\;T\neq\emptyset}v(T).
\]
This is no approximation: one-site terms are fixed by CH$_3$F, pair terms by what remains in CH$_2$F$_2$, and so on. The symmetry operations of a tetrahedron produce every permutation of its four corners, so $v(T)$ depends only on the number of sites in $T$. Call its values $a,b,c,d$ for one to four sites. Counting subsets gives
\begin{equation}
I_n=I_0+na+\binom n2b+\binom n3c+\binom n4d .
\label{eq:cluster}
\end{equation}
With $\binom nk-\binom{n-1}k=\binom{n-1}{k-1}$, the steps are
\[
D_n=a+(n-1)b+\binom{n-1}2c+\binom{n-1}3d .
\]
They are all equal if and only if $b=c=d=0$: $D_2=D_1$ gives $b=0$, then $D_3=D_1$ gives $c=0$, and $D_4=D_1$ gives $d=0$. Symmetry does not enforce this.

The rigid steps are 2.531, 2.723, 2.900 and 2.992~eV. Thus $a=2.531$~eV and $b=2.723-2.531=0.192$~eV. The remaining terms are $c=-0.016$~eV and $d=-0.069$~eV.

As a test of pairwise additivity, $a$ and $b$ alone predict 313.22~eV for CHF$_3$ and 316.33~eV for CF$_4$; the computed values are 313.21 and 316.20~eV. One-site and pair terms therefore describe the series to 0.13~eV.

The departure from the straight line at $n=2$ follows from \eqref{eq:cluster}:
\[
I_2-\frac{I_0+I_4}{2}=(2a+b)-\frac{4a+6b+4c+d}{2}=-2b-2c-\frac d2 .
\]
Numerically this is $-0.384+0.032+0.035=-0.32$~eV. The mean rigid step is 2.786~eV, so the criterion allows 0.70~eV and is met, but the miss is two to three times that found with relaxed bonds.

The difference comes from the C--F length, since nothing else was changed. Shortening the bonds of CF$_4$ from 1.34 to 1.298~\AA\ lowers $I_4$ from 316.20 to 315.71~eV. Lengthening the bond of CH$_3$F from 1.34 to 1.361~\AA\ raises $I_1$ from 307.58 to 307.64~eV. Equation~\eqref{eq:point} has this sign at fixed $q$, because $d\Delta\phi/dR=qe/R^2>0$; the assumption of fixed $q$ was not tested. The very even steps in part~(c) thus rest partly on a cancellation: the pair term makes successive steps grow, and the shortening of the bonds along the series holds them back.

\subsection*{(e) Relaxation around the core hole}

Let the orbitals of the ion adjust while the 1s hole is kept, and call the energy gained $R_n$. Then
\[
I_n^{\Delta\rm SCF}=I_n-R_n,\qquad
D_n^{\Delta\rm SCF}=D_n-(R_n-R_{n-1}).
\]
A constant $R_n$ would leave the shifts unchanged. The computed $R_n$ falls from 14.24~eV in CH$_4$ to 13.04~eV in CF$_4$. The mean step therefore grows by $(14.240-13.044)/4=0.299$~eV, from 2.664 to 2.963~eV.

The binding energies become 290.8, 293.6, 296.5, 299.6 and 302.7~eV, with steps of 2.77, 2.94, 3.07 and 3.09~eV. The largest miss of the line is 0.23~eV, against an allowed 0.74~eV. In this basis the conclusion survives, with less even steps: they now spread over 11\% of their mean. In cc-pVTZ with uncontracted carbon the values for CH$_4$, CH$_2$F$_2$ and CF$_4$ are lower by 0.22, 0.16 and 0.27~eV; the mean step is 2.95~eV and the miss at $n=2$ falls to 0.14~eV.

Other approximations were sized on the orbital energies. The larger 6-311++G** basis, again with uncontracted carbon functions, changes the mean step from 2.66 to 2.77~eV. This used CH$_4$ and CF$_4$ alone, so it does not test the evenness of the steps. Scalar relativity raises $I_0$ by 0.12~eV but changes the mean step by only 0.002~eV. Opening the H--C--H angle of CH$_2$F$_2$ by $4^\circ$ changes $I_2$ by $-0.01$~eV. Electron correlation and vibration are left out.

\subsection*{(f) Fluorine on the neighbouring carbon}

In a film, a carbon atom has carbon neighbours that may carry fluorine. Compare CH$_3$--CH$_3$, with $I=305.10$~eV (the mean over its two carbon 1s orbitals), and CH$_3$--CF$_3$, where the CF$_3$ carbon has 313.02~eV and the CH$_3$ carbon 306.24~eV. The C--C length is 1.52~\AA\ and the C--F length 1.34~\AA. Per fluorine, the direct shift $\alpha$ and the neighbour shift $\beta$ are
\[
\alpha=\frac{313.016-305.096}{3}=2.64~\mathrm{eV},\qquad
\beta=\frac{306.238-305.096}{3}=0.38~\mathrm{eV}.
\]
Suppose both shifts add, which was not tested for longer chains. A carbon with $n$ fluorines of its own and $m$ on adjacent carbons is then shifted by $n\alpha+m\beta$. Dividing by $\alpha$ and rounding returns the correct $n$ if $m\beta<\alpha/2$, that is, $m<3.5$.

Inside a chain of CF$_2$ groups, $n=2$ and $m=4$. The estimated shift is $2(2.64)+4(0.38)=6.8$~eV, and $6.8/2.64=2.6$. This is too close to the rounding limit of 2.5 to decide the count: an overestimate of 0.2~eV would change it. An error of that size is likely, because $\alpha$ was taken from a CF$_3$ group, where the pair terms of part~(d) add more per fluorine. In the rigid methanes two fluorines shift the line by 5.25~eV, while two thirds of the shift for three fluorines is 5.44~eV. For the central carbon of CHF$_2$--CF$_2$--CHF$_2$, which has $n=2$ and $m=4$, a direct calculation with the same bond lengths gives 6.5~eV above ethane, or $2.47\alpha$; more distant fluorines of a long chain are absent from this molecule. On a scale anchored to a carbon without fluorinated neighbours, the CF$_2$ line of such a chain is therefore estimated to fall about midway between the positions expected for two and for three fluorines, and counting alone cannot assign it safely.

Real fluorocarbon films show carbon 1s components assigned to C--CF, CF, CF$_2$ and CF$_3$, roughly 2 to 3~eV apart, so the computed spacing has the right size. One assumption that such films break is that of an isolated carbon centre: by the figures above, neighbours can move a line by 1.2 to 1.5~eV, about half a spacing. Screening by the solid, charging of the film and the use of the Fermi level as reference also shift measured lines and are not included here. In oxide etching, a thicker film on silicon than on SiO$_2$ helps to provide selectivity. The present result concerns how the composition of that film is read, and gives no etch rate. The full set of computed values is in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
C-H length 1.09 A, rigid C-F length 1.34 A, C-C length 1.52 A
molecule: C-F length (A), eps_1s (hartree), I (eV)
  CH4      none  -11.21050   305.053
  CH3F    1.361  -11.30551   307.639
  CH2F2   1.336  -11.40269   310.283
  CHF3    1.315  -11.50184   312.981
  CF4     1.298  -11.60215   315.711
CH3F residual C-F force: 0.00022 hartree/bohr
largest frozen-ion minus Koopmans difference: 2.8e-06 eV
added fluorine: step in I relaxed, I rigid, dSCF (eV)
  1:   2.585   2.531   2.766
  2:   2.644   2.723   2.936
  3:   2.698   2.900   3.065
  4:   2.729   2.992   3.087
mean step: 2.664 2.786 2.963 eV
largest miss of straight line: 0.099 0.319 0.225 eV
same miss / mean step: 0.037 0.115 0.076
molecule: shift of I (eV), e*shift of phi (eV), ratio, C charge (e)
  CH4      0.000   0.000   none  -0.674
  CH3F     2.585   2.629  0.983  -0.008
  CH2F2    5.230   5.336  0.980   0.573
  CHF3     7.928   8.136  0.974   1.068
  CF4     10.657  11.044  0.965   1.523
rigid terms a, b, c, d: 2.531 0.192 -0.016 -0.069 eV
rigid I of CHF3: predicted 313.223, computed 313.207 eV
rigid I of CF4: predicted 316.331, computed 316.199 eV
molecule: dSCF ionization energy (eV), relaxation energy (eV)
  CH4      290.813   14.240
  CH3F     293.579   14.060
  CH2F2    296.515   13.768
  CHF3     299.579   13.402
  CF4      302.666   13.044
mean step in 6-311++G**, carbon uncontracted: 2.769 eV
mean step with scalar relativity: 2.662 eV
scalar relativity, change of I in CH4: 0.116 eV
CH2F2, H-C-H angle opened by 4 deg: I changes -0.010 eV
I of CH3-CH3 carbon: 305.096 eV
I in CH3-CF3: CH3 carbon 306.238, CF3 carbon 313.016 eV
shift per fluorine on the carbon itself: 2.640 eV
shift per fluorine on the neighbour carbon: 0.381 eV
\end{verbatim}
